# Bessel zeros and the missing conductance steps of a sodium neck: a program that tests the result

```python
# Result under test: a circular hard-wall neck of radius R carries
#   G = G0 * N,  G0 = 2e^2/h,  N = number of transverse states with j_mn < kF*R,
# where j_mn is the n-th zero of J_m, counted twice for |m| > 0 (+m and -m).
# Hence N = 1, 3, 5, 6, 8 in turn, and 2 and 4 are absent.
# Symbols: kF Fermi wavenumber, x = kF*R, eps relative ellipticity (semi-axes R(1+-eps)),
# L length of the hyperboloidal neck R(z) = R0*sqrt(1+z^2/L^2), W work function.
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from scipy import constants as sc
from scipy.linalg import eigh, solve_triangular
from scipy.optimize import brentq
from scipy.signal import find_peaks
from scipy.special import jn_zeros, jv, jvp, kv, kvp, expit

# ---------- Bessel thresholds, ordered ----------
modes = sorted((jn_zeros(m, 6)[n], m, n + 1) for m in range(13) for n in range(6))
expanded = np.array([z for z, m, n in modes for _ in range(1 if m == 0 else 2)])
first = modes[:6]
assert [(m, n) for _, m, n in first] == [(0, 1), (1, 1), (2, 1), (0, 2), (3, 1), (1, 2)]


def legendre_and_slope(t, degree):
    """Values and derivatives of P_0..P_degree at the points t."""
    return (leg.legvander(t, degree),
            leg.legvander(t, degree - 1) @ leg.legder(np.eye(degree + 1), axis=0))


def ellipse_thresholds(eps, degree=13):
    """k*R of the hard-wall ellipse, by a polynomial variational basis (no Bessel functions)."""
    t, w = leg.leggauss(26)
    r, wr = (t + 1) / 2, w / 2
    ang = 2 * np.pi * np.arange(52) / 52
    u = np.outer(r, np.cos(ang)).ravel()
    v = np.outer(r, np.sin(ang)).ravel()
    root_w = np.sqrt(np.repeat(wr * r, 52) * 2 * np.pi / 52)
    pu, du = legendre_and_slope(u, degree)
    pv, dv = legendre_and_slope(v, degree)
    edge = 1 - u**2 - v**2
    f, fu, fv = [], [], []
    for i in range(degree + 1):
        for j in range(degree + 1 - i):
            f.append(edge * pu[:, i] * pv[:, j])
            fu.append((-2 * u * pu[:, i] + edge * du[:, i]) * pv[:, j])
            fv.append((-2 * v * pv[:, j] + edge * dv[:, j]) * pu[:, i])
    f, fu, fv = [np.array(a).T * root_w[:, None] for a in (f, fu, fv)]
    tri = np.linalg.qr(f, mode="r")
    gu = solve_triangular(tri, fu.T, trans="T").T / (1 + eps)
    gv = solve_triangular(tri, fv.T, trans="T").T / (1 - eps)
    return np.sqrt(np.linalg.eigvalsh(gu.T @ gu + gv.T @ gv)[:10])


disc = ellipse_thresholds(0.0)
assert np.allclose(disc, expanded[:10], atol=1e-5)
scan = np.arange(0.005, 6.9, 0.01)
counts = sorted({int(np.sum(disc < s)) for s in scan})
assert counts == [0, 1, 3, 5, 6, 8]

# ---------- ellipticity ----------
eps_example = 0.05
oval = ellipse_thresholds(eps_example)
width2, width4 = oval[2] - oval[1], oval[4] - oval[3]
assert abs(width2 / (eps_example * first[1][0]) - 1) < 0.02
small, smaller = ellipse_thresholds(0.02), ellipse_thresholds(0.01)
quadratic_ratio = (small[4] - small[3]) / (smaller[4] - smaller[3])
assert 3.5 < quadratic_ratio < 4.2

# ---------- sodium as a free-electron metal ----------
lattice = 0.42e-9
work_function = 2.7 * sc.e
density = 2 / lattice**3
kF = (3 * np.pi**2 * density) ** (1 / 3)
EF = (sc.hbar * kF) ** 2 / (2 * sc.m_e)
G0 = 2 * sc.e**2 / sc.h
zeros = np.array([z for z, _, _ in first])
radii = zeros / kF
widths = np.diff(zeros)
assert np.argmin(widths[:4]) == 2
x_mid5 = (zeros[2] + zeros[3]) / 2
R_mid5 = x_mid5 / kF
gap5 = EF * (zeros[3]**2 - zeros[2]**2) / x_mid5**2

# current from the definition: sum over k of charge * velocity * occupation difference
bias, temperature = 1e-3, 4.2
k = np.linspace(0, 1.1 * kF, 400001)
current = 0.0
for z in expanded[:10]:
    energy = sc.hbar**2 * (k**2 + (z / R_mid5)**2) / (2 * sc.m_e)
    kT = sc.k * temperature
    diff = (expit((EF + sc.e * bias / 2 - energy) / kT)
            - expit((EF - sc.e * bias / 2 - energy) / kT))
    current += 2 * sc.e * np.trapezoid(sc.hbar * k / sc.m_e * diff, k) / (2 * np.pi) \
        if hasattr(np, "trapezoid") else \
        2 * sc.e * np.trapz(sc.hbar * k / sc.m_e * diff, k) / (2 * np.pi)
G_integral = current / bias / G0
assert abs(G_integral - 5) < 1e-3

# ---------- separation in oblate spheroidal coordinates, checked on a test function ----------
X, Y, Z, xi, eta, phi = sp.symbols("X Y Z xi eta phi", real=True)
trial = X * sp.exp(Z / 2) + Z**2 * X * (X**2 + Y**2) + Y * Z
focal = sp.Rational(13, 10)
rho = focal * sp.sqrt((1 + xi**2) * (1 - eta**2))
to_new = {X: rho * sp.cos(phi), Y: rho * sp.sin(phi), Z: focal * xi * eta}
g = trial.subs(to_new, simultaneous=True)
lap_new = (sp.diff((1 + xi**2) * sp.diff(g, xi), xi)
           + sp.diff((1 - eta**2) * sp.diff(g, eta), eta)
           + (1 / (1 - eta**2) - 1 / (1 + xi**2)) * sp.diff(g, phi, 2)
           ) / (focal**2 * (xi**2 + eta**2))
lap_old = sum(sp.diff(trial, q, 2) for q in (X, Y, Z)).subs(to_new, simultaneous=True)
point = {xi: 0.7, eta: 0.6, phi: 0.4}
assert abs(float((lap_new - lap_old).subs(point).evalf())) < 1e-10


def transmission(Q, shape, reach=8.0, steps=4000):
    """Transmission for u'' + Q(s)u = 0, Q even in s, from the even and odd solutions."""
    h = reach / steps
    u, p = np.zeros((2,) + shape), np.zeros((2,) + shape)
    u[0], p[1] = 1.0, 1.0
    q0 = Q(0.0)
    for i in range(steps):
        qh, q1 = Q((i + 0.5) * h), Q((i + 1) * h)
        a1, b1 = p, -q0 * u
        a2, b2 = p + h / 2 * b1, -qh * (u + h / 2 * a1)
        a3, b3 = p + h / 2 * b2, -qh * (u + h / 2 * a2)
        a4, b4 = p + h * b3, -q1 * (u + h * a3)
        u = u + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
        p = p + h / 6 * (b1 + 2 * b2 + 2 * b3 + b4)
        q0 = q1
    slope = (Q(reach + 1e-4) - Q(reach - 1e-4)) / 2e-4
    wave = 1j * np.sqrt(q0) - slope / (4 * q0)
    phase = (np.conj(wave) * u - p) / (wave * u - p)
    return np.abs(phase[0] - phase[1])**2 / 4


# the solver is tested on the barrier V/cosh^2, whose transmission is known in closed form
k2, V = np.array([1.0, 2.0, 3.0]), 2.0
T_num = transmission(lambda s: k2 - V / np.cosh(s)**2, k2.shape)
sh = np.sinh(np.pi * np.sqrt(k2))**2
T_closed = sh / (sh + np.cosh(np.pi / 2 * np.sqrt(4 * V - 1))**2)
assert np.allclose(T_num, T_closed, atol=1e-5)


def neck_conductance(x, ratio):
    """G/G0 of the hyperboloidal neck; x = kF*R0 (array), ratio = L/R0."""
    c2 = x**2 * (1 + ratio**2)
    eta0 = ratio / np.sqrt(1 + ratio**2)
    t, w = leg.leggauss(40)
    e = eta0 + (1 - eta0) * (t + 1) / 2
    pol, dpol = legendre_and_slope(t, 11)
    dpol = dpol * 2 / (1 - eta0)
    base = (e - eta0)[:, None] * pol
    dbase = pol + (e - eta0)[:, None] * dpol
    one = (1 - e**2)[:, None]
    lam, mm, weight = [], [], []
    for m in range(5):
        S = one**(m / 2) * base
        dS = one**(m / 2) * (dbase - m * e[:, None] / one * base)
        M = S.T @ (w[:, None] * S)
        A = dS.T @ (w[:, None] * one * dS) + m**2 * S.T @ (w[:, None] / one * S)
        B = S.T @ (w[:, None] * e[:, None]**2 * S)
        values = np.array([eigh(A - c * B, M, eigvals_only=True)[:2] for c in c2])
        for n in range(2):
            lam.append(values[:, n])
            mm.append(m)
            weight.append(1 if m == 0 else 2)
    lam, mm = np.array(lam), np.array(mm)[:, None]

    def Q(s):
        d = 1 + s * s
        return c2 - (c2 + lam) / d + (mm**2 - 1) / d**2

    return np.array(weight) @ transmission(Q, lam.shape)


x_grid = np.arange(2.2, 6.36, 0.02)
neck = {}
for ratio in (3.0, 1.0):
    G = neck_conductance(x_grid, ratio)
    steep = np.gradient(G, x_grid)
    low = find_peaks(-steep, prominence=0.05)[0]
    neck[ratio] = (x_grid[low], G[low], steep[low], steep.max())
assert [round(v) for v in neck[3.0][1]] == [1, 3, 5, 6]
assert [round(v) for v in neck[1.0][1]] == [1, 3, 6]

# ---------- wall of finite height: vacuum level W above the Fermi energy ----------
decay = np.sqrt(2 * sc.m_e * work_function) / sc.hbar
s = decay / kF
soft = []
for m in range(6):
    def match(x, m=m):
        return jvp(m, x) * kv(m, s * x) - s * kvp(m, s * x) * jv(m, x)
    grid = np.linspace(0.05, 7.5, 600)
    val = match(grid)
    roots = [brentq(match, grid[i], grid[i + 1])
             for i in range(len(grid) - 1) if val[i] * val[i + 1] < 0]
    soft += [(root, m, n + 1) for n, root in enumerate(roots)]
soft.sort()
assert [q[1:] for q in soft[:5]] == [q[1:] for q in first[:5]]
soft_x = np.array([q[0] for q in soft[:5]])
assert np.all(soft_x < zeros[:5])
assert soft_x[3] - soft_x[2] < widths[2]

# ---------- output ----------
print(f"lattice constant (rough input): {lattice*1e9:.2f} nm")
print(f"work function (rough input): {work_function/sc.e:.1f} eV")
print(f"electron density: {density*1e-27:.2f} nm^-3")
print(f"kF: {kF*1e-9:.3f} nm^-1;  EF: {EF/sc.e:.3f} eV")
print(f"G0: {G0*1e6:.3f} uS;  1/G0: {1e-3/G0:.3f} kOhm")
total = 0
for (z, m, n), R in zip(first, radii):
    total += 1 if m == 0 else 2
    print(f"|m|={m} n={n}: zero {z:.4f}, opens at R = {R*1e9:.4f} nm, then G/G0 = {total}")
print("plateau values found from the disc without Bessel functions:", counts)
for name, wd in zip((1, 3, 5, 6), widths):
    print(f"width of plateau {name} in kF*R: {wd:.4f};  in R: {wd/kF*1e9:.4f} nm")
print(f"middle of plateau 5: kF*R = {x_mid5:.4f}, R = {R_mid5*1e9:.4f} nm")
print(f"G/G0 there from the k-integral (1 mV, 4.2 K): {G_integral:.5f}")
print(f"subband gap (2,1)-(0,2) there: {gap5/sc.e:.3f} eV")
for T in (4.2, 300.0):
    print(f"kB*T at {T:.1f} K: {sc.k*T/sc.e*1e3:.2f} meV")
print(f"ellipse eps = {eps_example}: thresholds kF*R =", np.round(oval[:6], 4))
print(f"  width of plateau 2: {width2:.4f};  eps*j11 = {eps_example*zeros[1]:.4f}")
print(f"  width of plateau 4: {width4:.4f}")
print(f"  plateau-4 width ratio, eps 0.02 to 0.01: {quadratic_ratio:.3f}")
for ratio, (xs, gs, ss, top) in neck.items():
    print(f"neck L/R0 = {ratio:.0f}, asymptotic half-angle "
          f"{np.degrees(np.arctan(1/ratio)):.1f} deg, steepest dG/dx = {top:.2f} G0")
    for xv, gv, sv in zip(xs, gs, ss):
        print(f"  plateau at kF*R0 = {xv:.2f}: G/G0 = {gv:.3f}, dG/dx = {abs(sv):.3f} G0")
print(f"finite wall: decay constant {decay*1e-9:.3f} nm^-1")
for q in soft[:5]:
    print(f"  |m|={q[1]} n={q[2]}: kF*R = {q[0]:.4f}, R = {q[0]/kF*1e9:.4f} nm")
print(f"  width of plateau 5 in kF*R: {soft_x[3]-soft_x[2]:.4f}")
print(f"neck area change over plateau 5: {np.pi*(radii[3]**2-radii[2]**2)*1e18:.4f} nm^2")
print(f"area per atom, density^(-2/3): {density**(-2/3)*1e18:.4f} nm^2")
print("done: every assertion held")
```

Running it gives:

```
lattice constant (rough input): 0.42 nm
work function (rough input): 2.7 eV
electron density: 26.99 nm^-3
kF: 9.280 nm^-1;  EF: 3.281 eV
G0: 77.481 uS;  1/G0: 12.906 kOhm
|m|=0 n=1: zero 2.4048, opens at R = 0.2591 nm, then G/G0 = 1
|m|=1 n=1: zero 3.8317, opens at R = 0.4129 nm, then G/G0 = 3
|m|=2 n=1: zero 5.1356, opens at R = 0.5534 nm, then G/G0 = 5
|m|=0 n=2: zero 5.5201, opens at R = 0.5948 nm, then G/G0 = 6
|m|=3 n=1: zero 6.3802, opens at R = 0.6875 nm, then G/G0 = 8
|m|=1 n=2: zero 7.0156, opens at R = 0.7560 nm, then G/G0 = 10
plateau values found from the disc without Bessel functions: [0, 1, 3, 5, 6, 8]
width of plateau 1 in kF*R: 1.4269;  in R: 0.1538 nm
width of plateau 3 in kF*R: 1.3039;  in R: 0.1405 nm
width of plateau 5 in kF*R: 0.3845;  in R: 0.0414 nm
width of plateau 6 in kF*R: 0.8601;  in R: 0.0927 nm
middle of plateau 5: kF*R = 5.3279, R = 0.5741 nm
G/G0 there from the k-integral (1 mV, 4.2 K): 5.00000
subband gap (2,1)-(0,2) there: 0.474 eV
kB*T at 4.2 K: 0.36 meV
kB*T at 300.0 K: 25.85 meV
ellipse eps = 0.05: thresholds kF*R = [2.4135 3.7482 3.9401 5.0762 5.153  5.6109]
  width of plateau 2: 0.1919;  eps*j11 = 0.1916
  width of plateau 4: 0.0767
  plateau-4 width ratio, eps 0.02 to 0.01: 3.900
neck L/R0 = 3, asymptotic half-angle 18.4 deg, steepest dG/dx = 9.48 G0
  plateau at kF*R0 = 3.12: G/G0 = 1.000, dG/dx = 0.000 G0
  plateau at kF*R0 = 4.50: G/G0 = 3.000, dG/dx = 0.000 G0
  plateau at kF*R0 = 5.34: G/G0 = 4.994, dG/dx = 1.319 G0
  plateau at kF*R0 = 5.94: G/G0 = 6.000, dG/dx = 0.015 G0
neck L/R0 = 1, asymptotic half-angle 45.0 deg, steepest dG/dx = 4.01 G0
  plateau at kF*R0 = 3.02: G/G0 = 0.997, dG/dx = 0.091 G0
  plateau at kF*R0 = 4.44: G/G0 = 2.994, dG/dx = 0.245 G0
  plateau at kF*R0 = 5.86: G/G0 = 5.979, dG/dx = 0.903 G0
finite wall: decay constant 8.418 nm^-1
  |m|=0 n=1: kF*R = 1.5648, R = 0.1686 nm
  |m|=1 n=1: kF*R = 3.0042, R = 0.3237 nm
  |m|=2 n=1: kF*R = 4.3192, R = 0.4654 nm
  |m|=0 n=2: kF*R = 4.6849, R = 0.5048 nm
  |m|=3 n=1: kF*R = 5.5720, R = 0.6004 nm
  width of plateau 5 in kF*R: 0.3658
neck area change over plateau 5: 0.1494 nm^2
area per atom, density^(-2/3): 0.1111 nm^2
done: every assertion held
```
